# Two derivations of the T-squared thermal conductivity of a glass: a numerical check

```python
"""
Result under test: phonons in a glass, absorbed resonantly by tunnelling
two-level systems (TLS), give the thermal conductivity
    kappa = kB^3 T^2 / (6 pi hbar^2) * sum_a 1 / (C_a v_a),
    C_a = Pbar gamma_a^2 / (rho v_a^2),
a = one longitudinal and two transverse branches.
TLS: H0 = (Delta sz + Delta0 sx)/2, E = sqrt(Delta^2 + Delta0^2),
density Pbar/Delta0 per volume for Delta >= 0, strain coupling gamma e sz.
v: sound speed, rho: mass density, x = hbar omega / (kB T).
Tests marked "reduced units" set hbar = kB = rho = v = gamma = Pbar = 1.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad, solve_ivp

kB, hbar, eV = const.k, const.hbar, const.e

# ---------- Test: resonant absorption from driven quantum dynamics ----------
# Reduced units. Strain g cos(t) drives a thermal ensemble of TLS.
g, temp = 1.0e-4, 0.7
energies = np.linspace(0.4, 1.6, 601)
nodes, weights = np.polynomial.legendre.leggauss(8)
angles = 0.25 * np.pi * (nodes + 1)
angle_weights = 0.25 * np.pi * weights
E_grid, th_grid = np.meshgrid(energies, angles, indexing="ij")
sz = np.array([[1, 0], [0, -1]], dtype=complex)
sx = np.array([[0, 1], [1, 0]], dtype=complex)
half_asym = 0.5 * E_grid * np.cos(th_grid)
half_tun = 0.5 * E_grid * np.sin(th_grid)
H0 = half_asym[..., None, None] * sz + half_tun[..., None, None] * sx
levels, states = np.linalg.eigh(H0)
population = np.exp(-levels / temp)
population /= population.sum(axis=-1, keepdims=True)
states_dag = np.conj(np.swapaxes(states, -1, -2))
rho_start = (states * population[..., None, :]) @ states_dag

# The transition element of sz has magnitude Delta0/E
sz_eigen = states_dag @ sz @ states
assert np.allclose(np.abs(sz_eigen[..., 0, 1]), np.sin(th_grid), atol=1e-10)

n_steps = 200
dt = 2 * np.pi / n_steps
period_map = np.broadcast_to(np.eye(2, dtype=complex), H0.shape).copy()
for k in range(n_steps):
    a = half_asym + g * np.cos((k + 0.5) * dt)
    h = np.sqrt(a**2 + half_tun**2)
    c, s = np.cos(h * dt), np.sin(h * dt) / h
    step = (c[..., None, None] * np.eye(2)
            - 1j * (s * a)[..., None, None] * sz
            - 1j * (s * half_tun)[..., None, None] * sx)
    period_map = step @ period_map


def mean_energy(periods):
    U = np.linalg.matrix_power(period_map, periods)
    rho_t = U @ rho_start @ np.conj(np.swapaxes(U, -1, -2))
    return np.einsum("...ij,...ji->...", H0, rho_t).real


gain = (mean_energy(80) - mean_energy(40)) / (40 * 2 * np.pi)
dE = energies[1] - energies[0]
power_dynamic = np.sum(gain * angle_weights / np.sin(angles)) * dE
# wave intensity g^2/2 times inverse mean free path pi*tanh(1/(2T))
power_formula = 0.5 * g**2 * np.pi * np.tanh(0.5 / temp)
ratio_dynamic = power_dynamic / power_formula
# finite driving time leaves an error well below two percent
assert abs(ratio_dynamic - 1) < 0.02

# ---------- Test: average over the TLS distribution, with lower limit -------
low = 0.05
cartesian = dblquad(lambda D, D0: D0 / (D * D + D0 * D0), low, 1.0,
                    0.0, lambda D0: np.sqrt(max(0.0, 1 - D0 * D0)))[0]
radial = quad(lambda E: np.sqrt(1 - (low / E)**2), low, 1.0)[0]
assert abs(cartesian - radial) < 1e-5


# ---------- Test: thermal integral and its long-wave limit ------------------
def heat_weight(x):
    return x**3 / (4 * np.sinh(x / 2)**2 * np.tanh(x / 2))


J_numeric = quad(heat_weight, 0, 60, epsabs=1e-11)[0]
assert abs(J_numeric - np.pi**2) < 1e-7
assert abs(heat_weight(1e-3) - 2) < 1e-4
share_low = quad(heat_weight, 0, 1)[0] / J_numeric
mean_x = quad(lambda x: x * heat_weight(x), 0, 60)[0] / J_numeric


# ---------- Test: TLS density varying as E^mu changes the exponent ----------
def kappa_tilted(T, mu):
    def f(w):
        x = w / T
        return (w**(1 - mu) * x * x
                / (4 * np.sinh(x / 2)**2 * np.tanh(x / 2)))
    return quad(f, 0, 60 * T, epsabs=0, epsrel=1e-8, limit=300)[0]


mu_test = 0.2
slope_tilted = np.log2(kappa_tilted(2.0, mu_test) / kappa_tilted(1.0, mu_test))
assert abs(slope_tilted - (2 - mu_test)) < 1e-4

# ---------- Test: one-phonon TLS rate from a sum over box modes -------------
# Reduced units, one branch, Delta0 = E = 1, broadened energy conservation.
dq, width, T_bath = 0.05, 0.05, 0.5
axis = dq * np.arange(-30, 31)
qx, qy, qz = np.meshgrid(axis, axis, axis, indexing="ij")
q = np.sqrt(qx**2 + qy**2 + qz**2).ravel()
q = q[q > 0]
volume = (2 * np.pi / dq)**3
delta = np.exp(-0.5 * ((q - 1) / width)**2) / (width * np.sqrt(2 * np.pi))
occupation = 1 / np.expm1(q / T_bath)
rate_sum = np.sum(2 * np.pi * q**2 / (2 * volume * q)
                  * (2 * occupation + 1) * delta)
rate_formula = 1 / (2 * np.pi * np.tanh(0.5 / T_bath))
# the broadening shifts the sum by a term of order width^2
assert abs(rate_sum / rate_formula - 1) < 0.02

# ---------- Test: relaxational loss from the population equation ------------
asym, tun, tau, w_s, drive = 0.8, 0.6, 2.0, 1.3, 0.01


def relax(t, y):
    d = asym + 2 * drive * np.cos(w_s * t)
    E = np.hypot(d, tun)
    dE_dt = d / E * (-2 * drive * w_s * np.sin(w_s * t))
    return [-(y[0] + np.tanh(E / 2)) / tau, 0.5 * y[0] * dE_dt]


period = 2 * np.pi / w_s
run = solve_ivp(relax, (0, 20 * period), [-np.tanh(0.5), 0.0], rtol=1e-9,
                atol=1e-13, t_eval=[19 * period, 20 * period])
loss_dynamic = (run.y[1, 1] - run.y[1, 0]) / period
loss_formula = (0.5 * drive**2 * asym**2 / np.cosh(0.5)**2
                * w_s**2 * tau / (1 + (w_s * tau)**2))
assert abs(loss_dynamic / loss_formula - 1) < 0.01

# ---------- Test: distribution average of the relaxational loss -------------
A_test = 1e-4


def relax_average(w):
    def f(th, E):
        r = A_test * E**3 * np.sin(th)**2 / np.tanh(E / 2)
        return (np.cos(th)**2 / np.sin(th) / np.cosh(E / 2)**2
                * r / (1 + (r / w)**2))
    return dblquad(f, 1e-6, 50, 1e-9, np.pi / 2)[0]


bound = A_test * np.pi**4 / 12
fast_sound, slow_sound = relax_average(3.0), relax_average(1e-3)
assert abs(fast_sound / bound - 1) < 0.01
assert slow_sound < 0.9 * bound

# ---------- Worked example: rough typical values of vitreous silica ---------
rho = 2200.0                                  # kg/m^3
speed = np.array([5800.0, 3750.0])            # m/s, longitudinal, transverse
gamma_eV = np.array([1.0, 0.65])              # eV
branches = np.array([1, 2])
P_eV_nm3 = 0.13                               # 1/(eV nm^3)
cell_nm3 = 0.045                              # disorder volume, nm^3
plate, film = 10e-3, 1000e-9                  # m
gamma = gamma_eV * eV
Pbar = P_eV_nm3 / (eV * 1e-27)
C = Pbar * gamma**2 / (rho * speed**2)
A = np.sum(branches * gamma**2 / speed**5) / (2 * np.pi * rho * hbar**4)


def kappa_law(T):
    return kB**3 * T**2 / (6 * np.pi * hbar**2) * np.sum(branches / (C * speed))


def inverse_path(b, w, T):
    return np.pi * C[b] * w / speed[b] * np.tanh(hbar * w / (2 * kB * T))


def inverse_relax(b, T):
    return C[b] / speed[b] * np.pi**4 / 12 * A * (kB * T)**3


def inverse_rayleigh(b, w):
    return cell_nm3 * 1e-27 * (w / speed[b])**4 / (4 * np.pi)


def kappa_full(T, relaxing=0, rayleigh=0, size=np.inf):
    total = 0.0
    for b in range(2):
        def f(x):
            w = kB * T * x / hbar
            inv = (inverse_path(b, w, T) + relaxing * inverse_relax(b, T)
                   + rayleigh * inverse_rayleigh(b, w) + 1 / size)
            heat = kB * w**2 / (2 * np.pi**2 * speed[b]**3)
            heat *= x**2 / (4 * np.sinh(x / 2)**2)
            return heat * speed[b] / (3 * inv) * kB * T / hbar
        total += branches[b] * quad(f, 0, 60, epsabs=0, epsrel=1e-8,
                                    limit=400)[0]
    return total


# Wave-vector integral with numerical derivative of the Bose function
xn, xw = np.polynomial.legendre.leggauss(200)
x_nodes, x_weights = 20 * (xn + 1), 20 * xw
for T in (0.1, 1.0):
    kappa_q = 0.0
    for b in range(2):
        w = kB * T * x_nodes / hbar
        qn = w / speed[b]
        qw = x_weights * kB * T / (hbar * speed[b])
        h = 1e-3 * T
        dn_dT = (1 / np.expm1(hbar * w / (kB * (T + h)))
                 - 1 / np.expm1(hbar * w / (kB * (T - h)))) / (2 * h)
        life = 1 / (speed[b] * inverse_path(b, w, T))
        radial_part = np.sum(qw * qn**2 * hbar * w * life * dn_dT)
        angular_part = np.sum(weights * (speed[b] * nodes)**2)
        kappa_q += branches[b] * radial_part * angular_part / (4 * np.pi**2)
    assert abs(kappa_q / kappa_law(T) - 1) < 1e-4
    assert abs(kappa_full(T) / kappa_law(T) - 1) < 1e-6


def exponent(T, **extra):
    up, down = kappa_full(1.01 * T, **extra), kappa_full(T / 1.01, **extra)
    return np.log(up / down) / (2 * np.log(1.01))


film_exponent = exponent(0.1, size=film)
plate_exponent = exponent(0.1, size=plate)
assert 2.9 < film_exponent < 3.001
assert 2.0 < plate_exponent < film_exponent

# ---------- Output ----------
print("TESTS (computed / formula unless stated)")
print(f"driven TLS absorption ratio: {ratio_dynamic:.4f}")
print(f"TLS average with lower limit {low}: {cartesian:.5f}, {radial:.5f}")
print(f"thermal integral J: {J_numeric:.6f}; pi^2: {np.pi**2:.6f}")
print(f"exponent for TLS density E^{mu_test}: {slope_tilted:.4f}")
print(f"TLS decay rate, mode sum ratio: {rate_sum / rate_formula:.4f}")
print(f"relaxational loss ratio: {loss_dynamic / loss_formula:.4f}")
print(f"relaxational average / bound, fast sound: {fast_sound / bound:.4f}")
print(f"relaxational average / bound, slow sound: {slow_sound / bound:.4f}")
print(f"share of heat carried by x < 1: {share_low:.4f}")
print(f"heat-weighted mean x: {mean_x:.3f}")
print("INPUTS (rough, vitreous silica)")
print(f"density: {rho:.0f} kg/m^3")
print(f"sound speeds l, t: {speed[0]:.0f}, {speed[1]:.0f} m/s")
print(f"couplings l, t: {gamma_eV[0]:.2f}, {gamma_eV[1]:.2f} eV")
print(f"Pbar: {P_eV_nm3:.2f} 1/(eV nm^3) = {Pbar:.3e} 1/(J m^3)")
print(f"Rayleigh disorder volume: {cell_nm3:.3f} nm^3")
print(f"plate: {plate * 1e3:.0f} mm; film: {film * 1e9:.0f} nm")
print("RESULTS")
print(f"C_l, C_t: {C[0]:.3e}, {C[1]:.3e}")
terms = branches / (C * speed)
print(f"sum terms 1/(C v), l and both t: {terms[0]:.4f}, {terms[1]:.4f} s/m")
print(f"share of kappa, both transverse: {terms[1] / terms.sum():.3f}")
print(f"kappa/T^2: {kappa_law(1.0):.4e} W/(m K^3)")
for T in (0.1, 1.0):
    w3 = 3 * kB * T / hbar
    paths = [1e6 / inverse_path(b, w3, T) for b in range(2)]
    print(f"T={T} K, x=3: omega {w3:.3e} rad/s, "
          f"path l, t {paths[0]:.2f}, {paths[1]:.2f} um")
waves = inverse_path(1, w3, 1.0)**-1 * w3 / (2 * np.pi * speed[1])
print(f"transverse path / wavelength at x=3: {waves:.0f}")
print("LOSS OF KAPPA from each neglected effect, percent (relaxational: upper bound; plate, film: crude estimate, boundary path = thickness)")
for T in (0.1, 0.3, 1.0, 3.0):
    base = kappa_law(T)
    losses = [100 * (1 - kappa_full(T, **extra) / base) for extra in
              ({"relaxing": 1}, {"rayleigh": 1}, {"size": plate},
               {"size": film})]
    print(f"T={T} K: kappa law {base:.3e} W/(m K)")
    print(f"  relaxational {losses[0]:.2e}, Rayleigh {losses[1]:.2e}, "
          f"plate {losses[2]:.2f}, film {losses[3]:.2f}")
print(f"film kappa at 0.1 K, crude estimate with boundary path = thickness: {kappa_full(0.1, size=film):.3e} W/(m K)")
print(f"film kappa at 1 K, crude estimate with boundary path = thickness: {kappa_full(1.0, size=film):.3e} W/(m K)")
print(f"exponent at 0.1 K, plate, same estimate: {plate_exponent:.3f}")
print(f"exponent at 0.1 K, film, same estimate: {film_exponent:.3f}")
print(f"law misused at 300 K: {kappa_law(300.0):.0f} W/(m K)")
print("checks complete")
```

Printed output:

```
TESTS (computed / formula unless stated)
driven TLS absorption ratio: 0.9997
TLS average with lower limit 0.05: 0.92271, 0.92271
thermal integral J: 9.869604; pi^2: 9.869604
exponent for TLS density E^0.2: 1.8000
TLS decay rate, mode sum ratio: 1.0052
relaxational loss ratio: 0.9999
relaxational average / bound, fast sound: 1.0000
relaxational average / bound, slow sound: 0.4234
share of heat carried by x < 1: 0.2025
heat-weighted mean x: 2.923
INPUTS (rough, vitreous silica)
density: 2200 kg/m^3
sound speeds l, t: 5800, 3750 m/s
couplings l, t: 1.00, 0.65 eV
Pbar: 0.13 1/(eV nm^3) = 8.114e+44 1/(J m^3)
Rayleigh disorder volume: 0.045 nm^3
plate: 10 mm; film: 1000 nm
RESULTS
C_l, C_t: 2.814e-04, 2.844e-04
sum terms 1/(C v), l and both t: 0.6126, 1.8750 s/m
share of kappa, both transverse: 0.754
kappa/T^2: 3.1231e-02 W/(m K^3)
T=0.1 K, x=3: omega 3.928e+10 rad/s, path l, t 184.52, 118.04 um
T=1.0 K, x=3: omega 3.928e+11 rad/s, path l, t 18.45, 11.80 um
transverse path / wavelength at x=3: 197
LOSS OF KAPPA from each neglected effect, percent (relaxational: upper bound; plate, film: crude estimate, boundary path = thickness)
T=0.1 K: kappa law 3.123e-04 W/(m K)
  relaxational 1.43e-01, Rayleigh 1.08e-03, plate 8.64, film 99.26
T=0.3 K: kappa law 2.811e-03 W/(m K)
  relaxational 4.29e-01, Rayleigh 2.92e-02, plate 4.98, film 97.84
T=1.0 K: kappa law 3.123e-02 W/(m K)
  relaxational 1.43e+00, Rayleigh 1.01e+00, plate 2.72, film 93.38
T=3.0 K: kappa law 2.811e-01 W/(m K)
  relaxational 4.32e+00, Rayleigh 1.43e+01, plate 1.57, film 83.65
film kappa at 0.1 K, crude estimate with boundary path = thickness: 2.306e-06 W/(m K)
film kappa at 1 K, crude estimate with boundary path = thickness: 2.067e-03 W/(m K)
exponent at 0.1 K, plate, same estimate: 2.047
exponent at 0.1 K, film, same estimate: 2.987
law misused at 300 K: 2811 W/(m K)
checks complete
```
